# Barrier for homogeneous domain nucleation in BaTiO3 at low field

## The decision and the model

A simulation of polarization switching in a BaTiO3 crystal at 0.1 MV/m has to produce its first reversed domain somehow. Either thermal noise is left to create it in the perfect lattice, or a seed is put in by hand: a defect, a residual domain, an irregular electrode. The nucleation barrier decides. A barrier of some tens of $k_BT$ would make thermal nucleation a process worth simulating; one of millions of $k_BT$ makes a seed necessary.

The crystal is tetragonal, with polarization of magnitude $P$ along the polar axis $z$, between ideal metal electrodes at fixed voltage. The applied field $E$ opposes the polarization. A reversed domain stands on one electrode as half a spheroid with base radius $r$, length $l$ along $z$, and aspect $m=l/r$. Its wall is sharp and costs a constant energy $\sigma$ per area. The lattice responds linearly, with relative permittivities $\epsilon_c$ along $z$ and $\epsilon_a$ across it. There are no free carriers and no defects. Formulas are in SI form.

The expansion rests on two facts about the critical nucleus: it is slender, $m\gg1$, and the logarithm in its depolarization energy is fairly large. The first correction comes from the variation of that logarithm.

## Energy at fixed voltage

Let $\mathbf p$ be the spontaneous polarization and $\varepsilon$ the permittivity tensor including $\epsilon_0$, so that $\mathbf D=\varepsilon\mathbf E+\mathbf p$. At fixed voltage the battery exchanges energy with the crystal, and the potential to compare is
$$G=-\int\left(\tfrac12\mathbf E\cdot\varepsilon\mathbf E+\mathbf p\cdot\mathbf E\right)dV .$$
The nucleus adds $\Delta\mathbf p=2P\hat{\mathbf z}$ inside itself, with $\hat{\mathbf z}$ along the applied field. The field becomes $E\hat{\mathbf z}+\mathbf e$, where $\mathbf e$ is the gradient of a potential that vanishes on both electrodes. Then $\int\mathbf e\,dV=0$, so every product of $\mathbf e$ with a uniform vector drops out:
$$\Delta G=-2PEV-\tfrac12\int\mathbf e\cdot\varepsilon\mathbf e\,dV-\int\Delta\mathbf p\cdot\mathbf e\,dV .$$
There is no free charge in the crystal, so $\nabla\cdot(\varepsilon\mathbf e+\Delta\mathbf p)=0$. Multiplying by the potential of $\mathbf e$ and integrating by parts gives $\int\mathbf e\cdot\varepsilon\mathbf e\,dV=-\int\Delta\mathbf p\cdot\mathbf e\,dV$. The last two terms therefore combine to a positive energy, and with the wall
$$U=-2PEV+\sigma A+U_d,\qquad U_d=\tfrac12\int\mathbf e\cdot\varepsilon\mathbf e\,dV\ge0 .$$
The factor 2 in the first term is the reversal from $-P$ to $+P$. The volume is $V=\tfrac23\pi r^2l=\tfrac23\pi mr^3$.

## Depolarization energy

The grounded electrode is replaced by an image. The potential is odd in $z$, so $e_z$ is even, and the image completes the half spheroid to a full one with the same $\Delta\mathbf p$. The real half space holds half of the field energy. The far electrode is neglected.

In Fourier space $\mathbf e=-i\mathbf k\varphi$. With $Q=\epsilon_a k_\perp^2+\epsilon_c k_z^2$, the divergence condition reads $\epsilon_0Q\varphi+ik_z\Delta p=0$. The energy density in $\mathbf k$ space is
$$\tfrac12\epsilon_0Q|\varphi|^2=\frac{|\Delta p|^2}{2\epsilon_0}\frac{k_z^2}{Q}.$$
Stretching the coordinates turns the spheroid into a unit sphere, so $|\Delta p|^2$ depends on the length of $\mathbf q=(rk_x,rk_y,lk_z)$ and not on its direction. With $u=q_z/q$,
$$\frac{k_z^2}{Q}=\frac{u^2/l^2}{\epsilon_a(1-u^2)/r^2+\epsilon_cu^2/l^2}
=\frac1{\epsilon_c}\frac{u^2}{s^2-(s^2-1)u^2},\qquad s=m\sqrt{\epsilon_a/\epsilon_c}.$$
This depends on direction alone and can be averaged separately, with $u$ uniform on $[0,1]$. The remaining integral of $|\Delta p|^2$ is, by Parseval's theorem, $4P^2$ times the full volume $2V$. Taking half of the energy gives
$$U_d=\frac{2P^2V}{\epsilon_0\epsilon_c}N,\qquad N=\int_0^1\frac{u^2\,du}{s^2-(s^2-1)u^2}.$$
Put $b=s^2-1$ and write the integrand as $-1/b+(s^2/b)/(s^2-bu^2)$. Since $\int_0^1du/(s^2-bu^2)=\operatorname{artanh}(\sqrt b/s)/(s\sqrt b)$ and $\operatorname{artanh}(\sqrt b/s)=\operatorname{arccosh}s$,
$$N=\frac1{s^2-1}\left[\frac{s\,\operatorname{arccosh}s}{\sqrt{s^2-1}}-1\right].$$
For large $s$, $\operatorname{arccosh}s\to\ln2s$, so
$$N\simeq\frac{\Lambda}{s^2},\qquad\Lambda=\ln(2s)-1,$$
with a relative error of order $1/s^2$. A direct summation over charged rings and their electrode images, for $r=100$ nm and $m=3$ with the permittivities used below, agrees with the unexpanded $N$ to a relative $3\times10^{-13}$.

## Wall area

With $\rho=r\sin\theta$, $z=l\cos\theta$ and $w=\cos\theta$, the wall area is
$$A=2\pi r^2\int_0^1\sqrt{m^2-(m^2-1)w^2}\,dw=\pi r^2\left[1+\frac{m\arcsin g}{g}\right],\quad g^2=1-\frac1{m^2}.$$
For large $m$, $\arcsin g\simeq\pi/2-1/m$ and $1/g\simeq1+1/(2m^2)$. The constant terms in the bracket cancel, leaving
$$A\simeq\frac{\pi^2}{2}mr^2\left(1+\frac1{2m^2}\right).$$
The slender approximation keeps the first term. Its error is of order $1/m^2$, not $1/m$.

## From a landscape to a single variable

Using $\epsilon_cs^2=\epsilon_am^2$ in $U_d$, the slender energy becomes
$$U=Sr^2-Br^3,\quad S=\frac{\pi^2\sigma m}{2},\quad B=\frac{4\pi}{3}mPE(1-y),$$
$$y=\frac{k\Lambda}{m^2},\qquad k=\frac{P}{\epsilon_0\epsilon_aE}.$$
The ratio $y$ is the depolarization energy divided by the work of the field. If $y\ge1$, growth at fixed shape never pays. If $y<1$, $U$ has a maximum where $2Sr=3Br^2$:
$$r=\frac{2S}{3B}=\frac{\pi\sigma}{4PE(1-y)},\qquad
W(m)=r^2(S-Br)=\frac{Sr^2}{3}=\frac{4S^3}{27B^2}.$$
These maxima form a ridge. Consider any path from a vanishing nucleus to a domain with $U<0$. The quantity $3Br/(2S)$ starts near zero and ends above $3/2$, because $U<0$ requires $Br>S$. It changes continuously, so it passes through 1, which is the ridge. The barrier within this family of shapes is therefore the minimum of $W(m)$, and the path at that fixed $m$ attains it.

Since $Sr^2$ is the wall energy, the barrier is one third of the critical wall energy. This holds without the slender approximation too. At fixed shape the volume terms scale as $r^3$ and the wall as $r^2$, so stationarity makes the volume terms equal to $-\tfrac23\sigma A$.

## Leading order: constant logarithm

Apart from constants, $W\propto m(1-y)^{-2}$, hence
$$\frac{d\ln W}{d\ln m}=1+\frac{2}{1-y}\frac{dy}{d\ln m}.$$
At leading order $\Lambda$ is held constant, so $dy/d\ln m=-2y$. The minimum is at $1-y=4y$, that is $y=1/5$:
$$m_0^2=5k\Lambda,\qquad r_0=\frac{5\pi\sigma}{16PE}.$$
Inserting these in $W=\pi^2\sigma mr^2/6$,
$$U_0=\frac{25\pi^4}{1536}\frac{\sigma^3}{P^2E^2}\sqrt{\frac{5P\Lambda}{\epsilon_0\epsilon_aE}} .$$
Apart from the slow logarithm, the barrier varies as $\sigma^3P^{-3/2}\epsilon_a^{-1/2}E^{-5/2}$. A hemisphere without depolarization would give $E^{-2}$. The additional $E^{-1/2}$ is the aspect: in a weaker field the nucleus must be more slender to keep its depolarization energy at one fifth of the field work.

## First correction: the logarithm varies

Because $\Lambda$ contains $\ln m$, $d\Lambda/d\ln m=1$ and
$$\frac{dy}{d\ln m}=\frac{k}{m^2}(1-2\Lambda)=-\left(2-\frac1\Lambda\right)y .$$
The minimum condition is now $1-y=2y(2-1/\Lambda)$, so
$$y=\frac{\Lambda}{5\Lambda-2},\qquad m^2=k(5\Lambda-2),$$
$$r=\frac{\pi\sigma}{8PE}\frac{5\Lambda-2}{2\Lambda-1},\qquad U^*=\frac{\pi^2}{6}\sigma mr^2 .$$
Neither $\sigma$ nor any length enters the equation for $m$. The wall energy sets the size of the nucleus, not its shape, so $U^*\propto\sigma^3$ survives the correction.

The equation for $m$ can have a second root, at $m^2<5k/2$. There $5\Lambda-2<5/2$, so $\Lambda<0.9$ and $s<3.4$, where $N\simeq\Lambda/s^2$ no longer applies. That root is discarded. On the slender branch $d\ln W/d\ln m$ changes from negative to positive, which confirms a minimum of the ridge.

How much does the correction matter? Compare with leading order at the same value of $\Lambda$, and put $q=1/\Lambda$:
$$\frac{m}{m_0}=\left(1-\tfrac25q\right)^{1/2},\qquad\frac r{r_0}=\frac{1-\frac25q}{1-\frac12q},$$
$$\frac{U^*}{U_0}=\frac{(1-\frac25q)^{5/2}}{(1-\frac12q)^2}.$$
The logarithm of the last ratio is $(-q-\tfrac15q^2)+(q+\tfrac14q^2)+O(q^3)$, so
$$\frac{U^*}{U_0}=1+\frac{1}{20\Lambda^2}+O(\Lambda^{-3}).$$
The aspect falls by a relative $1/(5\Lambda)$ and the radius rises by $1/(10\Lambda)$, but the barrier has no first-order change. The reason is that $m_0$ minimizes the ridge with constant $\Lambda$, and a first-order displacement from a minimum costs energy in second order. If $\Lambda$ is instead evaluated at $m_0$, it shifts by an amount of order $1/\Lambda$. This changes $\sqrt\Lambda$ by a relative amount of order $1/\Lambda^2$, so the conclusion stands.

The field exponent does keep a first-order term. At the minimum, the shift of $m$ with $E$ does not contribute, and it suffices to differentiate $W\propto E^{-2}(1-y)^{-2}$ with $y\propto1/E$ at fixed $m$:
$$\frac{d\ln U^*}{d\ln E}=-2-\frac{2y}{1-y}=-\frac{2}{1-y}=-\frac{5\Lambda-2}{2\Lambda-1}
\simeq-\frac52-\frac1{4\Lambda}.$$

## Numbers for BaTiO3 at 0.1 MV/m

Rough typical values are $P=26$ μC/cm², $\sigma=10$ mJ/m², $\epsilon_a=3000$ and $\epsilon_c=150$. The field is 0.001 MV/cm and the temperature 300 K. These give $k=97.88$ and $\sqrt{\epsilon_a/\epsilon_c}=4.472$.

Start the iteration for the aspect at $m=30$. Then $\Lambda=\ln(2\times30\times4.472)-1=4.592$, and the next value is $\sqrt{97.88\times20.96}=45.30$. Further steps give 47.47, 47.71 and 47.74, where the sequence settles, with $\Lambda=5.057$. The radius follows from $PE=2.6\times10^4$ J/m³:
$$r=\frac{\pi\times0.010}{8\times2.6\times10^4}\times\frac{23.29}{9.114}\ \text{m}=386\ \text{nm},$$
and the length is $47.74\times386$ nm, about 18 400 nm. The barrier is
$$U^*=\frac{\pi^2}{6}\times0.010\times47.74\times(3.859\times10^{-7})^2\ \text{J}=1.17\times10^{-13}\ \text{J},$$
or $7.3\times10^5$ eV. With $k_BT=0.02585$ eV this is $2.8\times10^7\,k_BT$.

At the same $\Lambda$, leading order gives $m_0=49.7$ and $r_0=378$ nm. The correction lowers the aspect by 4%, raises the radius by 2% and raises the barrier by 0.2%, as the cancellation predicts. The field exponent is $-2.555$, against $-2.554$ from saddle points of the full energy at two neighbouring fields.

At the saddle of the full energy, the field work is $-1.865\times10^6$ eV, the wall costs $2.191\times10^6$ eV and depolarization $0.405\times10^6$ eV. One third of the wall energy is $7.303\times10^5$ eV, which is the full barrier. A search that uses neither the ridge nor the slender approximation raises an energy level until tiny nuclei connect to domains with $U<0$. On an $800\times800$ grid of radii from 1 nm to 10 μm and aspects from 0.5 to 2000 it gives $7.302\times10^5$ eV; passing from $400\times400$ to this grid moves the result by a relative $1.5\times10^{-4}$.

The slender formula lies below the full barrier by a relative $6.6\times10^{-4}$. The area expansion accounts for nearly all of this: $W\propto S^3$, so a relative area correction $1/(2m^2)$ raises the barrier by $3/(2m^2)=6.6\times10^{-4}$. The next area term, about $-1\times10^{-5}$, and the expansion of $N$, about $+2\times10^{-5}$, nearly cancel. These small differences measure the mathematics, not the accuracy of the material parameters.

## A lower bound for other shapes

The half spheroid is a chosen family, and another shape might do better. A bound follows from dropping $U_d\ge0$. Reflect a nucleus of any shape on one electrode through that electrode. The result has volume $2V$ and area $2A$, and the isoperimetric inequality gives $A^3\ge18\pi V^2$, with equality for a hemisphere. Hence, at the volume of a hemisphere of radius $R$,
$$U\ge2\pi\sigma R^2-\frac{4\pi}{3}PER^3 .$$
The right side is largest when $4\pi\sigma R=4\pi PER^2$, at $R=\sigma/(PE)$. A domain with $U<0$ has a larger volume than this, so continuous growth must pass through it. The barrier is therefore at least
$$U_{\min}=\frac{2\pi\sigma^3}{3P^2E^2}.$$
Here $R=385$ nm and $U_{\min}=1.9\times10^4$ eV, or $7.5\times10^5\,k_BT$. The bound does not depend on the permittivities. It also covers a crystal whose mobile charges screen the depolarizing field completely. If $\sigma$ depends on wall orientation, its smallest value can be used. The bound assumes that the electrode interface has the same energy for both polarization directions. If it favours the reversed one by $\gamma<\sigma$ per area, the hemisphere is replaced by a spherical cap and the bound is multiplied by $(2+\gamma/\sigma)(1-\gamma/\sigma)^2/2$, which vanishes as $\gamma\to\sigma$. With depolarization kept, the half-spheroid barrier falls by only about 4% at $\gamma=0.99\sigma$.

This bound is for reversal by 180° on a flat electrode face. Tetragonal BaTiO3 can also form domains whose polarization is turned by 90°. Their field work is only $PE$ per volume, so the same argument gives $8\pi\sigma_{90}^3/(3P^2E^2)$, where $\sigma_{90}$ is the energy per area of their wall. For an assumed $\sigma_{90}=3$ mJ/m² this is about $8\times10^4\,k_BT$, before any elastic energy is added in an initially unstressed crystal. That path is prohibitive too, but its actual barrier is not calculated here.

## What the barrier means for a rate

The Boltzmann factor is about $10^{-1.2\times10^7}$. As rough figures, a cubic centimetre holds $10^{22}$ unit cells, each trying $10^{13}$ times per second. That prefactor of $10^{35}$ per second removes 35 from an exponent of twelve million.

The wall energy is the most influential uncertain parameter. With everything else fixed, $\sigma$ ten times smaller leaves $2.8\times10^4\,k_BT$, and the any-shape bound falls to about $750\,k_BT$. Even this means a factor near $10^{-325}$. Halving or doubling $\epsilon_a$ alone gives $4.0\times10^7$ or $2.0\times10^7\,k_BT$. The order of magnitude is thus uncertain, but the decision is not.

## Where the estimate fails

The slender expansion needs $m^2=k(5\Lambda-2)\gg1$, so it worsens as $k$ falls. At $k=1$ its barrier is about 11% too low. There the field is 97.88 times larger, about 10 MV/m or 0.1 MV/cm. The lower bound, which scales as $E^{-2}$, has then dropped to about $78\,k_BT$, and its hemisphere has a radius of 3.9 nm. That is only a few times an assumed wall width of 1 nm, so the sharp-wall model becomes doubtful in the same range. The present conclusion must not be carried to such fields.

At 0.1 MV/m the neglected effects do not change the conclusion:

- The wall width is 0.3% of the critical radius, and for a 1 mm crystal the far electrode weakens the depolarizing field by a relative $2.5\times10^{-7}$.
- An electrode with an effective screening length $\lambda=0.01$ nm leaves a residual field of 0.6% of $E$ that assists reversal. Through the exponent, it lowers the barrier by about 1.5%. A larger effect has the opposite sign. The base of the nucleus carries an extra bound charge of magnitude $2P$ per area, at the effective distance $\lambda$ from the charge that screens it. At the critical radius this capacitor stores $\pi r^2(2P)^2\lambda/(2\epsilon_0)=7.1\times10^{-14}$ J, about 60% of the barrier found for an ideal electrode. The fringing field that the changed surface potential produces in the crystal lowers this energy by about 3% of the barrier (the rough estimate of its size in the output is 4%). With size and shape optimized again, the barrier is about 1.6 times the ideal one. A passive layer that treats both polarization directions alike thus makes nucleation harder; an interface that favours one direction is a different case and is not modelled here.
- Inside the nucleus the depolarizing field, $0.434E$, opposes the applied one, and the induced axial polarization is about $3\times10^{-4}P$ (adding the two fields in magnitude gives the upper bound $7\times10^{-4}P$); beside the wall the transverse one is about $0.04P$ at 70% of the length and passes $0.2P$ at about 98%. Near the tip, whose curvature radius is 8 nm, linear response fails, but the region where the transverse polarization exceeds $0.2P$ holds a field energy of only about 0.3% of the barrier.

Real BaTiO3 crystals can switch at fields of roughly this size. The parameters above are ordinary for the material near room temperature, so the conflict points to the assumption of perfection. Real samples contain defects, uneven electrodes and often residual domains. A local field ten times larger over the whole nucleus would lower the barrier by a factor of a few hundred, to roughly $10^5\,k_BT$, which is still prohibitive. A residual domain already beyond the ridge removes this barrier altogether; what then limits switching is wall motion, which is not treated here. Unless the electrode interface strongly favours the reversed direction, a simulation of this crystal at 0.1 MV/m should therefore contain a seed, and its switching field will reflect the seed chosen. The numerical output below lists the main values used. Its tip field energy is a dimensional estimate for a volume set by the curvature radius, so it is smaller than the 0.3% given above for the larger region.

## Computed values

```
polarization P: 26 uC/cm2
wall energy sigma: 10 mJ/m2
permittivity eps_a: 3000
permittivity eps_c: 150
field E: 0.001 MV/cm
temperature: 300 K
thermal energy kT: 0.02585 eV
crystal thickness: 1 mm
k = P/(eps0 eps_a E): 97.88
aspect iterations: 30.000, 45.296, 47.470, 47.711, 47.737
critical aspect m: 47.74
logarithm L: 5.057
critical radius: 385.9 nm
critical length: 18422 nm
barrier, slender formula: 7.298e+05 eV
barrier / kT: 2.823e+07
log10 of Boltzmann factor: -1.226e+07
field exponent, formula: -2.5549
field exponent, saddles: -2.5541
field work at full saddle: -1.865e+06 eV
wall energy at full saddle: 2.191e+06 eV
depolarization at full saddle: 4.047e+05 eV
barrier, full saddle: 7.303e+05 eV
barrier, flooded landscape: 7.302e+05 eV
flood grid shift 400 to 800: -1.5e-04
slender-shape error: -6.6e-04
ring-charge energy error: 2.8e-13
any-shape lower bound: 1.934e+04 eV
lower bound / kT: 7.480e+05
hemisphere radius: 384.6 nm
barrier/kT, sigma times 0.1: 2.82e+04
barrier/kT, sigma times 0.5: 3.53e+06
barrier/kT, sigma times 2.0: 2.26e+08
barrier/kT, eps_a times 0.5: 3.99e+07
barrier/kT, eps_a times 2.0: 2.00e+07
assumed wall width: 1 nm
wall width / radius: 2.6e-03
far-electrode field / self-field: 2.5e-07
assumed screening length: 0.01 nm
residual field / E: 5.9e-03
base patch voltage: 0.59 V
base patch energy / barrier: 4.0e-02
depolarizing field / E: 0.434
induced axial polarization / P: 7.3e-04
transverse polarization / P, 2/m: 4.2e-02
tip curvature radius: 8.1 nm
tip field energy / barrier: 4.6e-04
steep tip area / wall area: 7.1e-06
```
